# Irreversible competition for single sites in atomic-layer deposition: verification in Python

```python
# Result under test: two gases, precursor P and by-product B, irreversibly fill
# the same single sites at constant pressures, starting from an empty surface:
#   theta_P(t) = share*(1 - exp(-K t)),  share = r_P/K,  K = r_P + r_B.
# theta_P, theta_B: fractions of all sites; v = 1 - theta_P - theta_B: free sites;
# r_P, r_B: adsorption rates per bare site (1/s). SI units inside the program.
import numpy as np
from math import comb
from scipy import constants as const
from scipy.integrate import solve_ivp, quad
from scipy.linalg import expm

# Rough model inputs: TiCl4 (P) and HCl (B) on a hydroxylated oxide
T = 500.0
p_P, p_B = 0.1 * const.torr, 0.02 * const.torr
stick_P, stick_B = 2e-3, 1e-3
site_density = 2e18
mass_P = (47.867 + 4 * 35.45) * const.atomic_mass
mass_B = (1.008 + 35.45) * const.atomic_mass
pulse = 0.1
kT = const.k * T


def flux(p, m):
    return p / np.sqrt(2 * np.pi * m * kT)


def integrate(rhs, y0, t_end, t_eval=None):
    sol = solve_ivp(rhs, (0.0, t_end), y0, method="LSODA",
                    rtol=1e-10, atol=1e-12, t_eval=t_eval)
    assert sol.success
    return sol.y


def compete(a, b, t_end, start=(0.0, 0.0), avail=lambda v: v,
            ramp=lambda t: 1.0, t_eval=None):
    def rhs(t, y):
        f = avail(1 - y[0] - y[1]) * ramp(t)
        return [a * f, b * f]
    return integrate(rhs, start, t_end, t_eval)


# Impingement flux from the Maxwell velocity distribution
half_mean = quad(lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi),
                 0, np.inf)[0]
for p, m in ((p_P, mass_P), (p_B, mass_B)):
    direct = p / kT * np.sqrt(kT / m) * half_mean
    assert abs(direct / flux(p, m) - 1) < 1e-8

J_P, J_B = flux(p_P, mass_P), flux(p_B, mass_B)
r_P = stick_P * J_P / site_density
r_B = stick_B * J_B / site_density
K = r_P + r_B
share = r_P / K

# Time course by numerical integration against the closed form
times = np.array([0.002, 0.005, 0.01, 0.02, pulse])
course = compete(r_P, r_B, pulse, t_eval=times)
assert np.allclose(course[0], share * (1 - np.exp(-K * times)), atol=1e-7)
assert np.allclose(course[0] / course.sum(axis=0), share, atol=1e-7)
faster = compete(10 * r_P, 10 * r_B, pulse)[:, -1]
assert abs(faster[0] - share) < 1e-7

# Exact master equation for a few discrete sites
N = 6
states = [(i, j) for i in range(N + 1) for j in range(N + 1 - i)]
index = {s: n for n, s in enumerate(states)}
G = np.zeros((len(states), len(states)))
for (i, j), n in index.items():
    free = N - i - j
    if free:
        G[index[(i + 1, j)], n] += free * r_P
        G[index[(i, j + 1)], n] += free * r_B
        G[n, n] -= free * K
count_P = np.array([s[0] for s in states])
prob_early = expm(G * 0.005)[:, index[(0, 0)]]
assert abs(count_P @ prob_early / N - course[0, 1]) < 1e-7
prob_end = expm(G * 0.3)[:, index[(0, 0)]]
for n in range(N + 1):
    binomial = comb(N, n) * share**n * (1 - share)**(N - n)
    assert abs(prob_end[count_P == n].sum() - binomial) < 1e-8

# Partly filled start, common hindrance with jamming, common pressure ramp
filled = compete(r_P, r_B, 0.5, start=(0.1, 0.25))[0, -1]
assert abs(filled - (0.1 + share * 0.65)) < 1e-7
jammed = compete(r_P, r_B, 2.0, avail=lambda v: v * (v - 0.2))[0, -1]
assert abs(jammed - 0.8 * share) < 1e-7
ramped = compete(r_P, r_B, 0.5, ramp=lambda t: 1 - np.exp(-t / 0.01))[0, -1]
assert abs(ramped - share) < 1e-7

# Precursor that fills two free sites at once. In this case r_P counts sites
# filled, not molecules adsorbed, so the reaction probability is stick_P / 2
two_site = integrate(lambda t, y: [r_P * (1 - y[0] - y[1])**2,
                                  r_B * (1 - y[0] - y[1])],
                     [0.0, 0.0], 1.5)[0, -1]
assert abs(two_site - (1 - r_B / r_P * np.log(1 + r_P / r_B))) < 1e-7
assert two_site < share - 0.01


# By-product present at once, precursor pressure rising with time constant tau
def delayed(tau):
    def rhs(t, y):
        v = 1 - y[0] - y[1]
        return [r_P * (1 - np.exp(-t / tau)) * v, r_B * v]
    ode = integrate(rhs, [0.0, 0.0], 0.5)[0, -1]

    def blocked(t):
        dose = r_P * (t - tau * (1 - np.exp(-t / tau)))
        return r_B * np.exp(-r_B * t - dose)
    lost = quad(blocked, 0, 0.1, limit=200)[0]
    lost += quad(blocked, 0.1, 0.5, limit=200)[0]
    assert abs(ode - (1 - lost)) < 1e-6
    return ode


delay_1, delay_10 = delayed(0.001), delayed(0.010)
assert delay_10 < delay_1 < share


# By-product desorption; state order: free, precursor, by-product
def desorption(E_eV):
    k_d = 1e13 * np.exp(-E_eV * const.e / kT)
    M = np.array([[-K, 0, k_d], [r_P, 0, 0], [r_B, 0, -k_d]])
    rates = np.sort(np.abs(np.linalg.eigvals(M)))
    assert abs(rates[1] / (share * k_d) - 1) < 0.02
    return k_d, 1 / rates[1], M


k_d, t_heal, M = desorption(1.4)
t_heal_low, t_heal_high = desorption(1.3)[1], desorption(1.5)[1]
cov_des = {t: expm(M * t)[1, 0] for t in (pulse, 10.0, 60.0)}
estimate = 1 - (1 - share) * np.exp(-share * k_d * 10.0)
assert abs(cov_des[10.0] - estimate) < 1e-3

# Stirred gas volume above a wafer; each adsorbed P releases one B.
# Both gases are already at their feed pressures when the exposure starts
wafer_area, volume, residence = np.pi * 0.15**2, 1e-3, 0.05


def reactor(area_factor, tau):
    c = kT * site_density * wafer_area * area_factor / volume

    def rhs(t, y):
        v = 1 - y[0] - y[1]
        a, b = r_P * y[2] / p_P * v, r_B * y[3] / p_B * v
        return [a, b, (p_P - y[2]) / tau - c * a,
                (p_B - y[3]) / tau + c * (a - b)]
    grid = np.geomspace(1e-6, 2.0, 4000)
    y = integrate(rhs, [0.0, 0.0, p_P, p_B], 2.0, grid)
    return y[0, -1], y[2].min() / const.torr, y[3].max() / const.torr, c


assert abs(reactor(1, 1e-6)[0] - share) < 1e-4
closed, _, _, c_small = reactor(0.01, np.inf)
shift = -0.5 * share * (1 - share) * c_small * (
    (2 * share - 1) / p_B + share / p_P)
assert abs((closed - share) / shift - 1) < 0.01
flat = reactor(1, residence)
rough = reactor(10, residence)

# By-product pressure that still allows 95 % final precursor coverage
target = 0.95
p_B_limit = p_B * (r_P / r_B) * (1 / target - 1)
reached = compete(r_P, r_B * p_B_limit / p_B, 0.5)[0, -1]
assert abs(reached - target) < 1e-7

print(f"Temperature: {T:.0f} K")
print(f"Precursor pressure: {p_P / const.torr:.3f} Torr")
print(f"By-product pressure: {p_B / const.torr:.3f} Torr")
print(f"Molecular mass, precursor: {mass_P / const.atomic_mass:.2f} u")
print(f"Molecular mass, by-product: {mass_B / const.atomic_mass:.2f} u")
print(f"Reaction probability, precursor: {stick_P:.4f}")
print(f"Reaction probability, by-product: {stick_B:.4f}")
print(f"Site density: {site_density * 1e-18:.2f} nm^-2")
print(f"Flux, precursor: {J_P * 1e-18:.4g} nm^-2 s^-1")
print(f"Flux, by-product: {J_B * 1e-18:.4g} nm^-2 s^-1")
print(f"Rate r_P: {r_P:.2f} s^-1")
print(f"Rate r_B: {r_B:.2f} s^-1")
print(f"Total rate K: {K:.2f} s^-1")
print(f"Filling time 1/K: {1e3 / K:.3f} ms")
print(f"Time to fill 99 % of sites: {1e3 * np.log(100) / K:.2f} ms")
print(f"Precursor share of pressure: {p_P / (p_P + p_B):.4f}")
print(f"Precursor share of flux: {J_P / (J_P + J_B):.4f}")
print(f"Precursor share of adsorption rate: {share:.4f}")
for t, a, b in zip(times, *course):
    print(f"t = {1e3 * t:.0f} ms: theta_P {a:.4f}, theta_B {b:.4f}, "
          f"occupied share {a / (a + b):.4f}")
print(f"Final precursor density: {share * site_density * 1e-18:.3f} nm^-2")
print(f"Final theta_P, both pressures x10: {faster[0]:.4f}")
print(f"By-product limit for theta_P = {target}: "
      f"{p_B_limit / const.torr:.5f} Torr")
print(f"Final theta_P, start (0.10, 0.25): {filled:.4f}")
print(f"Final theta_P, filling stops at 0.8: {jammed:.4f}")
print(f"Final theta_P, common 10 ms ramp: {ramped:.4f}")
print(f"Final theta_P, two-site precursor, halved reaction probability: {two_site:.4f}")
print(f"Final theta_P, precursor rise time 1 ms: {delay_1:.4f}")
print(f"Final theta_P, precursor rise time 10 ms: {delay_10:.4f}")
print(f"Desorption rate (1.4 eV, 1e13 s^-1): {k_d:.4f} s^-1")
print(f"Replacement time at 1.3 eV: {t_heal_low:.3g} s")
print(f"Replacement time at 1.4 eV: {t_heal:.3g} s")
print(f"Replacement time at 1.5 eV: {t_heal_high:.3g} s")
for t, cov in cov_des.items():
    print(f"theta_P with 1.4 eV desorption at {t:g} s: {cov:.4f}")
print(f"Wafer area: {wafer_area * 1e4:.1f} cm^2")
print(f"Gas volume: {volume * 1e3:.1f} L; residence: {residence * 1e3:.0f} ms")
for name, res in (("flat wafer", flat), ("10x area", rough)):
    print(f"Reactor, {name}: final theta_P {res[0]:.4f}")
    print(f"  lowest precursor pressure {res[1]:.4f} Torr")
    print(f"  highest by-product pressure {res[2]:.4f} Torr")
print("OK")
```

It prints:

```
Temperature: 500 K
Precursor pressure: 0.100 Torr
By-product pressure: 0.020 Torr
Molecular mass, precursor: 189.67 u
Molecular mass, by-product: 36.46 u
Reaction probability, precursor: 0.0020
Reaction probability, by-product: 0.0010
Site density: 2.00 nm^-2
Flux, precursor: 1.141e+05 nm^-2 s^-1
Flux, by-product: 5.203e+04 nm^-2 s^-1
Rate r_P: 114.07 s^-1
Rate r_B: 26.02 s^-1
Total rate K: 140.09 s^-1
Filling time 1/K: 7.138 ms
Time to fill 99 % of sites: 32.87 ms
Precursor share of pressure: 0.8333
Precursor share of flux: 0.6867
Precursor share of adsorption rate: 0.8143
t = 2 ms: theta_P 0.1990, theta_B 0.0454, occupied share 0.8143
t = 5 ms: theta_P 0.4101, theta_B 0.0935, occupied share 0.8143
t = 10 ms: theta_P 0.6136, theta_B 0.1400, occupied share 0.8143
t = 20 ms: theta_P 0.7648, theta_B 0.1745, occupied share 0.8143
t = 100 ms: theta_P 0.8143, theta_B 0.1857, occupied share 0.8143
Final precursor density: 1.629 nm^-2
Final theta_P, both pressures x10: 0.8143
By-product limit for theta_P = 0.95: 0.00462 Torr
Final theta_P, start (0.10, 0.25): 0.6293
Final theta_P, filling stops at 0.8: 0.6514
Final theta_P, common 10 ms ramp: 0.8143
Final theta_P, two-site precursor, halved reaction probability: 0.6160
Final theta_P, precursor rise time 1 ms: 0.7947
Final theta_P, precursor rise time 10 ms: 0.6868
Desorption rate (1.4 eV, 1e13 s^-1): 0.0774 s^-1
Replacement time at 1.3 eV: 1.56 s
Replacement time at 1.4 eV: 15.9 s
Replacement time at 1.5 eV: 162 s
theta_P with 1.4 eV desorption at 0.1 s: 0.8153
theta_P with 1.4 eV desorption at 10 s: 0.9010
theta_P with 1.4 eV desorption at 60 s: 0.9958
Wafer area: 706.9 cm^2
Gas volume: 1.0 L; residence: 50 ms
Reactor, flat wafer: final theta_P 0.7958
  lowest precursor pressure 0.0958 Torr
  highest by-product pressure 0.0231 Torr
Reactor, 10x area: final theta_P 0.6710
  lowest precursor pressure 0.0651 Torr
  highest by-product pressure 0.0382 Torr
OK
```
